The unpaired electron of bond-centred hydrogen in silicon

A hydrogen atom sits midway between two silicon atoms that were joined by a bond. Each silicon points one hybrid orbital, h1 or h2, at the hydrogen, whose 1s orbital is s. The broken bond supplies two electrons and the hydrogen one, so the neutral centre has three electrons in three orbitals. The problem is to find where the unpaired electron goes and what this implies for the hydrogen.

The orbitals are real and normalized, with signs chosen so that the hybrids and s are positive in the region between the nuclei. The hybrid energy is the zero of energy. The remaining matrix elements of the one-electron Hamiltonian H are

⟨s|H|s⟩ = −D, ⟨s|H|h1⟩ = ⟨s|H|h2⟩ = −t, ⟨h1|H|h2⟩ = −t′,

with t > 0 and t′ ≥ 0. The overlaps are ⟨s|h1⟩ = ⟨s|h2⟩ = S ≥ 0 and ⟨h1|h2⟩ = S′, with 0 ≤ S′ < 1 and 1 + S′ > 2S², so that the three orbitals are linearly independent. With overlap present, moving the zero of energy would change t and t′; their values here belong to the zero just chosen. Electron repulsion enters through these mean-field parameters until part (e).

The numerical example takes D = 4.0 eV, t = 4.0 eV, t′ = 1.0 eV and a silicon-hydrogen distance of 1.60 Å. These are round values chosen for illustration, not fitted to silicon.

**(a) Use the exchange symmetry of the two silicons to separate the levels. What is the energy of the odd level, and what is its hydrogen 1s amplitude?**

Form the even and odd combinations

g = (h1 + h2)/√2, o = (h1 − h2)/√2.

The elements between s and o are

⟨s|H|o⟩ = (−t + t)/√2 = 0,
⟨s|o⟩ = (S − S)/√2 = 0.

Those between g and o also vanish. For the Hamiltonian, the two diagonal hybrid energies cancel and so do the two cross terms:

⟨g|H|o⟩ = (0 + t′ − t′ − 0)/2 = 0.

The overlap ⟨g|o⟩ = (1 − S′ + S′ − 1)/2 is zero in the same way. The orbital o is therefore a level by itself. Its Hamiltonian element and squared norm are

⟨o|H|o⟩ = (0 + t′ + t′ + 0)/2 = t′,
⟨o|o⟩ = (1 − S′ − S′ + 1)/2 = 1 − S′,

and their ratio is the energy:

E_o = t′/(1 − S′).

The 1s amplitude is zero, whatever the depth of the hydrogen level and the strength of its coupling to the silicons. The two contributions at the hydrogen have equal size and opposite sign.

The level is thus nonbonding between silicon and hydrogen. It lies at the hybrid energy if t′ = 0. For t′ > 0 it is pushed up, because o is the antibonding combination of the two hybrids. In the example without overlap, E_o = 1.000 eV, or 0.0367 hartree.

The node concerns the 1s orbital. A hydrogen p orbital directed along the axis is itself odd and may mix with o, so "no 1s amplitude" does not mean "no hydrogen character".

**(b) Neglect overlap. Find the two even levels and the number of electrons on hydrogen when the lower one is doubly occupied.**

In the basis (s, g) the required elements are

⟨g|H|g⟩ = (−t′ − t′)/2 = −t′,
⟨s|H|g⟩ = (−t − t)/√2 = −√2 t.

The eigenvalue equation is

(−D − E)(−t′ − E) − 2t² = 0,
E² + (D + t′)E + Dt′ − 2t² = 0.

The discriminant is (D + t′)² − 4Dt′ + 8t² = (D − t′)² + 8t². Hence

E_b = [−(D + t′) − G]/2, E_a = [−(D + t′) + G]/2,
G = √[(D − t′)² + 8t²].

To find the orbitals, define an angle θ between 0 and π/2 by

cos 2θ = (D − t′)/G, sin 2θ = 2√2 t/G.

The squares of these add to one. The even block is then its mean energy −(D + t′)/2 plus G/2 times the matrix with rows (−cos 2θ, −sin 2θ) and (−sin 2θ, cos 2θ). Acting on (cos θ, sin θ), that matrix gives

−cos 2θ cos θ − sin 2θ sin θ = −cos θ,
−sin 2θ cos θ + cos 2θ sin θ = −sin θ.

This is the lower eigenvector, and the upper one is orthogonal to it:

b = cos θ s + sin θ g, a = −sin θ s + cos θ g.

Two electrons in b put on hydrogen

n_H = 2cos²θ = 1 + cos 2θ = 1 + (D − t′)/G.

For t much larger than |D − t′| this tends to one electron. For t → 0 and D > t′ it tends to two, a hydride ion.

In the example

G = √(3² + 8 × 4²) = √137 = 11.705 eV,
E_b = (−5 − 11.705)/2 = −8.352 eV,
E_a = (−5 + 11.705)/2 = 3.352 eV,
n_H = 1 + 3/11.705 = 1.256.

**(c) Restore overlap. Under what condition does the third electron occupy the odd level?**

For independent electrons, two fill the lowest level and the third enters the middle one. The odd level must therefore have one even level on each side.

Consider the determinant of the even block of H minus E times the overlap matrix. As a function of E it is

F(E) = N (E₁ − E)(E₂ − E),

where E₁ ≤ E₂ are the even levels and N is the determinant of the even overlap block. The elements of that block are ⟨s|s⟩ = 1, ⟨g|g⟩ = 1 + S′ and ⟨s|g⟩ = √2 S, so N = 1 + S′ − 2S² > 0. It follows that F(E_o) < 0 if and only if E_o lies strictly between E₁ and E₂.

Now evaluate F at E_o. The relation t′ = E_o(1 − S′) simplifies the gg element:

−t′ − E_o(1 + S′) = −E_o(1 − S′ + 1 + S′) = −2E_o.

The ss element is −D − E_o, and the sg element is −√2(t + S E_o). Thus

F(E_o) = 2E_o(D + E_o) − 2(t + S E_o)².

The odd level holds the unpaired electron if and only if

E_o(D + E_o) < (t + S E_o)².

If t′ = 0, then E_o = 0 and the condition reads 0 < t², which holds.

Suppose instead that F(E_o) > 0, which requires t′ > 0. Both even levels are then on the same side of E_o. The gg element −2E_o is negative, so the mean energy of g is below E_o. The lowest even level cannot exceed that mean, so both even levels lie below E_o. The unpaired electron then occupies the upper even level. This has hydrogen 1s amplitude, except that with overlap it can be g itself at the isolated value t = St′/(1 + S′). At equality the odd and upper even levels are degenerate, and the model does not choose between them.

Without overlap the condition becomes

t′(D + t′) < t².

A very deep hydrogen level shows how it can fail. For large D, the lower even level is nearly s and holds two electrons. The upper one is nearly g, the direct silicon-silicon bond, at about −t′ + 2t²/D. It lies below the odd level t′ when t² < t′D, in agreement with the general condition at leading order. The centre then resembles a hydride ion beside a one-electron silicon-silicon bond.

In the example t′(D + t′) = 5.0 eV² and t² = 16.0 eV², so the unpaired electron is in the odd level. With D and t held fixed, the limit follows from

t′² + 4t′ − 16 = 0, t′ = −2 + √20 = 2.472 eV.

Overlaps S = 0.3 and S′ = 0.1, with the other parameters held fixed, move the levels to −5.852, 1.111 and 5.200 eV. The order survives: 1.111 × 5.111 = 5.68 eV² is less than (4 + 0.3 × 1.111)² = 18.8 eV².

The condition was also tested on 599 random parameter sets, with D from −2 to 8 eV, t from 0.5 to 5 eV, t′ from 0.1 to 3 eV, S up to 0.4 and S′ up to 0.3. Direct diagonalization put the unpaired electron in the odd level in 349 cases and in an even level in 250, each time as the condition predicts.

When the condition holds, removing the unpaired electron leaves n_H unchanged if the parameters are held fixed, so the positive charge appears on the silicons. The case of a silicon dangling bond is different: one hybrid and s form two levels, and the two available electrons fill the lower one. Such passivation leaves no unpaired electron, whereas hydrogen inserted into an intact bond brings one electron too many.

**(d) The two sides are now made slightly unequal. How large is the 1s amplitude of the formerly odd level?**

Neglect overlap and assume the condition of part (c). Let the s-h1 and s-h2 elements be −(t + d) and −(t − d), and let the hybrid energies be +e and −e. The perturbation W has the elements

⟨s|W|o⟩ = (−d − d)/√2 = −√2 d,
⟨g|W|o⟩ = (e + e)/2 = e,
⟨o|W|o⟩ = (e − e)/2 = 0.

The last line means that the energy stays at t′ to first order. Write the level as o + c_s s + c_g g. Projecting the eigenvalue equation on s and on g gives

−D c_s − √2 t c_g − √2 d = t′ c_s,
−√2 t c_s − t′ c_g + e = t′ c_g,

or, rearranged,

(D + t′)c_s + √2 t c_g = −√2 d,
√2 t c_s + 2t′ c_g = e.

Multiply the first by 2t′ and the second by √2 t, then subtract to remove c_g:

[2t′(D + t′) − 2t²] c_s = −2√2 t′d − √2 te.

Therefore

c_s = (2t′d + te)/{√2 [t² − t′(D + t′)]}.

The bracket is the margin by which the ordering condition holds. As it tends to zero the odd and upper even levels approach each other, and the first-order result fails.

For e = 0 and t′ = 0 the response vanishes, and in that case the node survives at any d. With t₁ = t + d and t₂ = t − d, the unnormalized vector t₂h1 − t₁h2 has energy zero, because its coupling to s is −t₁t₂ + t₂t₁ = 0. The other two levels obey E(E + D) = t₁² + t₂², which has one negative and one positive root, so this is still the middle level.

In the example the margin is 11 eV². The amplitude is 2/(11√2) = 0.1286 per eV of d and 4/(11√2) = 0.2571 per eV of e.

Zero-point motion of the hydrogen along the axis gives a natural size for d. For a harmonic stretch quantum of roughly 0.25 eV, the root-mean-square displacement is u = √[ħ²/(2m × 0.25 eV)] = 0.0911 Å, where m is the proton mass. If t varies as the inverse square of the distance, then to first order

d = 2tu/(1.60 Å) = 2 × 4.0 × 0.0911/1.60 = 0.456 eV.

The estimate c_s² = (0.1286 × 0.456)² = 0.0034 is close to the 0.00314 from full diagonalization. For e = 0.1 eV alone, the hydrogen share is 0.00066. At these chosen sizes, each disturbance alone leaves the 1s share below half a percent. The estimate for zero-point motion keeps the two hybrid energies equal, although moving the hydrogen can shift them as well. Acting together with the same sign, their first-order amplitudes add to about 0.084, a share of about 0.7 percent; full diagonalization gives about 0.6 percent.

**(e) Does zero 1s amplitude of the unpaired orbital imply zero spin on the hydrogen? Include on-site repulsion to first order.**

Take the unpaired spin as up and neglect overlap. To avoid counting repulsion twice, read the same numerical matrix elements here as values without the on-site terms. Add a repulsion U_h between two electrons of opposite spin on the same hybrid, and U_s on s. The starting state has b occupied by both spins and o by one up electron.

To first order, a one-electron density changes through single excitations. Excitations between b and o or between o and a are excluded by parity, which leaves b → a for each spin. The matrix element for either spin contains the density of the opposite spin:

- For b up, the opposite-spin density is that of b down.
- For b down, it is that of b up plus that of o, which is 1/2 on each hybrid.

The terms from b, including the one with U_s, are equal for the two spins and cancel in the spin density. The extra term for b down comes from o. On each hybrid the product of the amplitudes of a and b is sin θ cos θ/2, so

M = 2 × (U_h/2) × (sin θ cos θ/2) = (U_h/2) sin θ cos θ.

First-order perturbation theory changes b down to b − (M/G)a, since a lies G above b. Its amplitude on s becomes cos θ + (M/G) sin θ, and the density there rises by

2(M/G) sin θ cos θ = U_h sin²θ cos²θ/G.

From part (b), sin θ cos θ = √2 t/G. The spin on hydrogen, up minus down, is therefore

m_s = −2U_h t²/G³.

The unpaired electron repels the opposite-spin bonding electron from the silicons towards the hydrogen. The hydrogen acquires a small spin opposite to the total, although the unpaired orbital has no 1s amplitude there.

With U_h = 4.0 eV, the formula gives −2 × 4 × 16/11.705³ = −0.0798. Exact diagonalization of the three-electron model with U_h = U_s = 4.0 eV gives −0.0802. The simple filling of parts (b) and (c) has weight 0.983 in that exact state, so the level picture is a good starting point for these parameters.

**(f) What survives in a molecule with the same bridge, and in silicon?**

The radical H₃Si–H–SiH₃ contains the same three centres. It was computed with the PBE functional and the 6-31G** basis at a fixed symmetric geometry, with bridge distances of 1.60 Å and terminal Si–H lengths of 1.48 Å. The functional is approximate, the basis small, and the crystal absent. Orbital shares and populations below are Löwdin values, which depend on how the density is divided among atoms.

The unpaired orbital is odd, with parity −1.00000, and its s share on the central hydrogen is zero to rounding. Its share on the two silicons is 0.889, and its p share on the central hydrogen is 0.039, the admixture allowed in part (a). These two shares are not converged in the basis: with the larger def2-TZVP set they become 0.838 and 0.077, while the s share stays zero. The spin density at the bridging proton is −0.058 of that at the nucleus of a free hydrogen atom in the same basis. The sign agrees with part (e) and is stable, but the size is not: def2-TZVP gives −0.053, and in the smaller basis the hybrid functional PBE0 gives about −0.08 and unrestricted Hartree–Fock about −0.17. The magnitudes are not directly comparable, because m_s is an orbital population and this is a density at a point.

Moving the hydrogen by 0.0911 Å with all other atoms fixed gives an s share of 0.0023 (0.0031 with def2-TZVP, 0.0027 with PBE0), of the same order as the model's 0.0031. This does not confirm the model's estimate in detail, because the displacement changes the hybrid energies as well as the couplings. The energy rises by 0.0385 eV, so at this level of theory the central position is not unstable against this displacement. The rise depends on the method: it is 0.036 eV with def2-TZVP, 0.032 eV with PBE0 and only 0.001 eV with Hartree–Fock, so the well flattens as exact exchange is added. A harmonic oscillator with the assumed 0.25 eV quantum would give 0.25/4 = 0.0625 eV. The molecule is softer, and in the harmonic approximation its root-mean-square displacement would be larger by (0.0625/0.0385)^(1/4) = 1.13, or 1.15 and 1.19 with the def2-TZVP and PBE0 values. One displacement does not show that the well is harmonic.

Removing an electron at fixed geometry changes the population of the central hydrogen from 1.028 to 1.038. In the Löwdin division the hydrogen thus gains a little electron population instead of losing any. The size of the change depends on how the density is divided: the Mulliken division gives a gain of 0.079 instead of 0.011. The populations also depend on the basis, the neutral Löwdin value being 1.010 with def2-TZVP. The removed orbital had contributed 0.039 there, so the remaining electrons must have supplied about 0.050 by rearranging, a response absent from the fixed-parameter model.

In silicon the bond length is roughly 2.4 Å, so the 3.20 Å separation used here presupposes a large outward relaxation. One assumption that the crystal breaks is that the two hybrids are isolated. Couple each to the symmetric combination of the three back hybrids on its own atom, and couple that combination to the neighbouring hybrids facing it. With an element of −1.8 eV between hybrids on one atom and −4.0 eV across each back bond, the odd level moves from 1.000 to 0.583 eV. Its share on the two central hybrids falls from 1 to 0.537, while its 1s amplitude remains zero. These numbers belong to a truncated host and do not establish a localized level in the crystal. An endless diamond lattice with the same two elements has a conduction state with equal amplitudes on the four hybrids of each atom and opposite signs on neighbouring atoms. Its energy is 3 × (−1.8) + 4.0 = −1.4 eV, below the 0.583 eV found here. With these parameters the third electron would therefore go into a state spread through the host, not into a localized odd level.

The three-orbital model does not show whether the odd level lies in the band gap. Its promotion energy, 3.352 − 1.000 = 2.352 eV, exceeds the silicon gap of roughly 1.1 eV, so the bands cannot be ignored for excited states. At 300 K, where kT = 0.02585 eV, the Boltzmann factor for this promotion is 3 × 10⁻⁴⁰. That excludes thermal occupation of the model's antibonding level; it says nothing about ionization into the conduction band. Nor does the model decide whether the bond centre is the stable site in each charge state, since that requires total energies with the lattice relaxed. The numerical output lists the main model values and the PBE/6-31G** values.

Numbers as computed

```
Ordering test: odd / even unpaired cases = 349 / 250
MODEL, chosen round parameters
hydrogen depth D = 4.0 eV, s-h hopping t = 4.0 eV
direct hopping t' = 1.0 eV, repulsion U = 4.0 eV
Si-H distance = 1.60 angstrom
even-level splitting G = 11.705 eV
bonding level = -8.352 eV
odd level = 1.000 eV = 0.0367 hartree
antibonding level = 3.352 eV
s amplitude of odd level = 1.1e-16
t'(D+t') = 5.0 eV^2, t^2 = 16.0 eV^2
largest t' for odd unpaired level = 2.472 eV
electrons on H in bonding level = 1.256
NEGLECTED EFFECTS, model
overlaps S = 0.3, S' = 0.1: levels = -5.852, 1.111, 5.200 eV
s amplitude per eV of hopping difference d = 0.1286
s amplitude per eV of site difference e = 0.2571
H stretch quantum (rough) = 0.25 eV
zero-point rms displacement = 0.0911 angstrom
hopping difference d there = 0.456 eV
H 1s share there = 0.00314
H 1s share for e = 0.1 eV: 0.00066
first-order H spin (n_up - n_down) = -0.0798
exact H spin of model at U = -0.0802
weight of simple filling in exact state = 0.9831
promotion energy odd to antibonding = 2.352 eV
kT at 300 K = 0.02585 eV, Boltzmann factor = 3.0e-40
back-bond model: intra-atomic 1.8 eV, bond 4.0 eV
back-bond model: unpaired level = 0.583 eV
back-bond model: share on two facing hybrids = 0.537
back-bond model: H 1s amplitude = 1.6e-17
RADICAL H3Si-H-SiH3, PBE/6-31G**, fixed geometry
terminal Si-H length = 1.48 angstrom
parity of unpaired orbital = -1.00000
its central-H s share = 1.7e-27
its central-H p share = 0.0393
its share on both Si atoms = 0.8889
spin density at proton / free H atom = -0.0578
H moved by 0.0911 angstrom: H s share = 0.00226
H moved: energy change = 0.0385 eV
Lowdin electrons on central H, neutral = 1.0275
Lowdin electrons on central H, cation = 1.0381
```
